# Field inside and around an ellipsoidal inclusion or void in a dielectric film

A gas-filled void in an interlayer dielectric carries a higher field than the film around it, and an uncharged metal particle in the same film raises the field at its tips. One formula covers both cases. This tutorial derives it twice, first from Laplace's equation and then from Coulomb's law, and then applies it to a model film.

## Setting, symbols and result

A host of relative permittivity $\varepsilon_1$ fills all space outside an ellipsoid of relative permittivity $\varepsilon_2$. Both media are uniform, isotropic and linear, with positive permittivities, and there is no free charge in either of them or on their interface. The field is static. Far from the ellipsoid it equals $E_0$ and points along $x$.

The ellipsoid is centred at the origin, with its principal axes along the coordinates:

$$\frac{x^2}{a^2}+\frac{y^2}{b^2}+\frac{z^2}{c^2}=1 .$$

The semi-axis $a$ therefore lies along the applied field. The *poles* are the points $x=\pm a$ on the $x$ axis, and the *equator* is the curve $x=0$ on the surface. SI units are used, and $\mathbf E=-\nabla\varphi$.

The result to be derived is a uniform internal field parallel to $E_0$,

$$\boxed{E_{\rm in}=\frac{\varepsilon_1}{\varepsilon_1+L(\varepsilon_2-\varepsilon_1)}\,E_0}$$

together with the host field just outside a pole,

$$\boxed{E_{\rm pole}=\frac{\varepsilon_2}{\varepsilon_1}\,E_{\rm in}}$$

The number $L$, the depolarisation factor along $x$, depends on the shape alone:

$$L=\frac{abc}{2}\int_0^\infty\frac{ds}{(s+a^2)\,R(s)},\qquad R(s)=\sqrt{(s+a^2)(s+b^2)(s+c^2)} .$$

Each route constructs a field that meets all the conditions. No second such field exists. Let $\psi$ be the difference of two potentials that solve the problem, with $\psi$ falling off at least as $1/r$ and its gradient as $1/r^2$. Then $\int\varepsilon|\nabla\psi|^2\,dV$ equals a surface term at infinity, which vanishes. Since $\varepsilon>0$, it follows that $\nabla\psi=0$ everywhere.

## Route 1: Laplace's equation and boundary matching

### Step 1: a coordinate that follows the surface

For each point outside the ellipsoid, let $\xi$ be the largest root of

$$\frac{x^2}{a^2+\xi}+\frac{y^2}{b^2+\xi}+\frac{z^2}{c^2+\xi}=1 .$$

The surface of the inclusion is $\xi=0$, and $\xi$ grows as $r^2$ far away. Write $x_i$ for the coordinates and $a_i$ for the semi-axes, and define

$$Q=\sum_i\frac{x_i^2}{(a_i^2+\xi)^2},\quad \sigma=\sum_i\frac{1}{a_i^2+\xi},\quad T=\sum_i\frac{x_i^2}{(a_i^2+\xi)^3}.$$

Differentiating the equation for $\xi$ with respect to $x_i$ gives

$$Q\,\partial_i\xi=\frac{2x_i}{a_i^2+\xi},\qquad\text{so}\qquad |\nabla\xi|^2=\frac{4}{Q}.$$

Differentiate the first relation once more and sum over $i$:

$$\nabla Q\cdot\nabla\xi+Q\nabla^2\xi=2\sigma-\frac{4T}{Q}.$$

From the definition of $Q$, $\partial_iQ=2x_i/(a_i^2+\xi)^2-2T\,\partial_i\xi$. Hence $\nabla Q\cdot\nabla\xi=4T/Q-8T/Q=-4T/Q$. The terms in $T$ cancel, which leaves

$$\nabla^2\xi=\frac{2\sigma}{Q}.$$

### Step 2: a decaying solution of Laplace's equation

The applied potential is $-E_0x$. A disturbance with the same dependence on the sign of $x$ is tried in the form $x\,g(\xi)$. Its Laplacian is

$$\nabla^2(xg)=2\,\partial_x\xi\,g'+x\left(g''|\nabla\xi|^2+g'\nabla^2\xi\right)
=\frac{4x}{Q}\left[g''+g'\left(\frac{1}{a^2+\xi}+\frac{\sigma}{2}\right)\right].$$

Because $R'(\xi)/R(\xi)=\sigma/2$, the bracket vanishes when $g'$ is proportional to $1/[(a^2+\xi)R(\xi)]$. The solution that goes to zero at infinity, with a convenient scale, is

$$g(\xi)=\int_\xi^\infty\frac{ds}{(s+a^2)R(s)} .$$

### Step 3: matching at the surface

Take

$$\varphi_{\rm in}=-E_{\rm in}x,\qquad \varphi_{\rm out}=-x\,[E_0-K g(\xi)],$$

with two unknown constants, $E_{\rm in}$ and $K$. Both potentials satisfy Laplace's equation.

Continuity of the potential at $\xi=0$ requires

$$E_{\rm in}=E_0-Kg(0).$$

This also makes the tangential field continuous. The normal is parallel to $\nabla\xi$, so continuity of normal displacement reads $\varepsilon_2\nabla\xi\cdot\nabla\varphi_{\rm in}=\varepsilon_1\nabla\xi\cdot\nabla\varphi_{\rm out}$. At the surface,

$$\nabla\xi\cdot\nabla x=\frac{2x}{a^2Q},\qquad
\nabla\xi\cdot\nabla(xg)=\frac{2x}{a^2Q}\left[g(0)-\frac{2}{abc}\right],$$

where $g'(0)=-1/(a^2\,abc)$ was used. The common factor drops out at every point of the surface, and one condition remains:

$$\varepsilon_2E_{\rm in}=\varepsilon_1\left[E_0-Kg(0)+K\,\frac{2}{abc}\right]=\varepsilon_1\left[E_{\rm in}+K\,\frac{2}{abc}\right].$$

Therefore

$$K=\frac{abc}{2}\,\frac{\varepsilon_2-\varepsilon_1}{\varepsilon_1}\,E_{\rm in}.$$

Insert this into the first condition and use $L=(abc/2)\,g(0)$:

$$E_{\rm in}=E_0-L\,\frac{\varepsilon_2-\varepsilon_1}{\varepsilon_1}\,E_{\rm in}.$$

Solving for $E_{\rm in}$ gives the first boxed formula.

### Step 4: the field outside

On the $x$ axis beyond the pole, $\xi=x^2-a^2$ and $d\xi/dx=2x$. Differentiating $\varphi_{\rm out}$ gives

$$E_x(x)=E_0-Kg(\xi)+K\,\frac{2}{R(\xi)} .$$

At $\xi=0$ the right-hand side is $E_{\rm in}+K\,\frac{2}{abc}=(\varepsilon_2/\varepsilon_1)E_{\rm in}$, which is the second boxed formula.

For a sphere, $g=2/(3x^3)$ and $R=x^3$ on the axis, so

$$E_x(x)=E_0\left[1+2\,\frac{\varepsilon_2-\varepsilon_1}{\varepsilon_2+2\varepsilon_1}\,\frac{a^3}{x^3}\right].$$

Along the axis, the disturbance of a sphere thus falls as the inverse cube of the distance from its centre.

## Route 2: Coulomb's law and a self-consistent polarisation

### Step 1: replace the inclusion by a source

Inside the ellipsoid, split the displacement into a host part and an excess:

$$\mathbf D=\varepsilon_0\varepsilon_1\mathbf E+\mathbf P',\qquad \mathbf P'=\varepsilon_0(\varepsilon_2-\varepsilon_1)\mathbf E .$$

Outside, $\mathbf P'=0$. The condition $\nabla\cdot\mathbf D=0$ becomes $\varepsilon_0\varepsilon_1\nabla\cdot\mathbf E=-\nabla\cdot\mathbf P'$. The total field is therefore $E_0$ plus the Coulomb field of the charge density $-\nabla\cdot\mathbf P'$ in an unbounded medium of relative permittivity $\varepsilon_1$.

If a uniform $\mathbf P'$ produces a uniform field inside the ellipsoid, a uniform internal field is self-consistent. The next two steps prove that it does.

### Step 2: the field inside a uniformly charged ellipsoid

Fill the ellipsoid with uniform charge density $\rho$ in the medium $\varepsilon_1$. From an interior point $\mathbf r$, write each source point as $\mathbf r+s\mathbf n$, with $\mathbf n$ a unit vector. The volume element $s^2\,ds\,d\Omega$ cancels the inverse square of the distance, and

$$\mathbf E_\rho(\mathbf r)=-\frac{\rho}{4\pi\varepsilon_0\varepsilon_1}\int \mathbf n\,s_{\rm m}(\mathbf n)\,d\Omega .$$

Here $s_{\rm m}$ is the distance from $\mathbf r$ to the surface in the direction $\mathbf n$. It is the positive root of $As^2+2Bs-C=0$, where

$$A=\sum_i\frac{n_i^2}{a_i^2},\qquad B=\sum_i\frac{x_in_i}{a_i^2},\qquad C=1-\sum_i\frac{x_i^2}{a_i^2}.$$

So

$$s_{\rm m}=\frac{-B+\sqrt{B^2+AC}}{A}.$$

Under $\mathbf n\to-\mathbf n$ the square root and $A$ keep their values, while the factor $\mathbf n$ changes sign. The square-root term therefore integrates to zero. In the term with $B$, the products $n_in_j$ with $i\ne j$ vanish by reflection. What remains is linear in position:

$$E_{\rho,i}=\frac{\rho}{\varepsilon_0\varepsilon_1}N_i\,x_i,\qquad
N_i=\frac{1}{4\pi}\int\frac{n_i^2/a_i^2}{\sum_jn_j^2/a_j^2}\,d\Omega .$$

The three integrands are non-negative and add up to 1. Hence each $N_i$ lies between 0 and 1, and $N_x+N_y+N_z=1$.

### Step 3: the field of a uniform polarisation

A uniform polarisation $P'$ along $x$ is the limit of two overlapping ellipsoids with densities $+\rho$ and $-\rho$. Their centres are at $+\delta/2$ and $-\delta/2$ on the $x$ axis, with $\rho\delta=P'$ held fixed as $\delta\to0$. The field at an interior point is

$$\frac{\rho N_x}{\varepsilon_0\varepsilon_1}\left[\left(x-\frac\delta2\right)-\left(x+\frac\delta2\right)\right]=-\frac{N_xP'}{\varepsilon_0\varepsilon_1}.$$

The $y$ and $z$ components cancel. The field is uniform, as required.

### Step 4: self-consistency

The internal field is the applied field plus the field of the excess polarisation:

$$E_{\rm in}=E_0-\frac{N_xP'}{\varepsilon_0\varepsilon_1},\qquad P'=\varepsilon_0(\varepsilon_2-\varepsilon_1)E_{\rm in}.$$

Eliminating $P'$ gives

$$E_{\rm in}=\frac{\varepsilon_1}{\varepsilon_1+N_x(\varepsilon_2-\varepsilon_1)}\,E_0 .$$

At the pole $x=a$, the excess polarisation ends on a surface charge density $P'$. By Gauss's law the normal field rises by $P'/(\varepsilon_0\varepsilon_1)$ on crossing outwards:

$$E_{\rm pole}=E_{\rm in}+\frac{\varepsilon_2-\varepsilon_1}{\varepsilon_1}E_{\rm in}=\frac{\varepsilon_2}{\varepsilon_1}E_{\rm in}.$$

### Step 5: the two shape factors agree

Route 1 gave $L$ as a single integral, and route 2 gave $N_x$ as an average over directions. To compare them, consider

$$J=\int_0^\infty dt\int d^3k\,\frac{k_x^2}{a^2}\exp\left(-k^2-t\sum_i\frac{k_i^2}{a_i^2}\right).$$

Integrating over $t$ first leaves the weight $e^{-k^2}$ times the integrand of $N_x$, so $J=\pi^{3/2}N_x$. Integrating over $\mathbf k$ first gives

$$J=\frac{\pi^{3/2}}{2a^2}\int_0^\infty\frac{dt}{(1+t/a^2)^{3/2}(1+t/b^2)^{1/2}(1+t/c^2)^{1/2}}=\pi^{3/2}L .$$

Hence $N_x=L$, and the two routes give the same result.

## What each route assumes

**Both routes** assume the setting stated at the start: an unbounded uniform host, a sharp ellipsoidal surface, static conditions, no free charge, and a uniform applied field along a principal axis. A void formula built on them describes a void without discharge or surface charging.

**Route 1** assumes that the disturbance has the form $x\,g(\xi)$. The assumption is justified afterwards, because two constants satisfy the boundary conditions at every surface point. The route needs the field equation and the interface conditions, but no Coulomb integral. It delivers the potential throughout the host.

**Route 2** assumes Coulomb's law in a medium of permittivity $\varepsilon_1$ and superposition of its fields. The host must therefore be linear. Its trial is a uniform $\mathbf P'$, justified by the linear field of the charged ellipsoid. Linearity of the *inclusion* enters in step 4, through $P'=\varepsilon_0(\varepsilon_2-\varepsilon_1)E_{\rm in}$. For a nonlinear inclusion with displacement $D(E)$ along $x$, the same argument gives the condition

$$E_{\rm in}=E_0-\frac{L}{\varepsilon_0\varepsilon_1}\left[D(E_{\rm in})-\varepsilon_0\varepsilon_1E_{\rm in}\right].$$

Each root of this condition is a uniform solution. The uniqueness proof above used linear media, so it does not exclude several roots.

## Using the result

### Shape factors for spheroids

Let $b=c$, and call $q=a/b$ the aspect ratio along the field. With $\mu=n_x$, the average over directions becomes

$$L=\int_0^1\frac{\mu^2\,d\mu}{\mu^2+q^2(1-\mu^2)} .$$

The integral gives

$$L=\frac{1}{1-q^2}\left[1-\frac{q\arccos q}{\sqrt{1-q^2}}\right]\quad(q<1),$$

$$L=\frac{1}{q^2-1}\left[\frac{q\,\operatorname{arcosh}q}{\sqrt{q^2-1}}-1\right]\quad(q>1).$$

For a sphere the integrand is $\mu^2$ and $L=1/3$. As $q\to0$, a flat disc with its faces normal to the field, $L\to1$. As $q\to\infty$, a needle along the field, $L\to0$. The integrand falls as $q$ rises, so $L$ does too.

### Voids

Give the gas in the void an assumed relative permittivity of 1. Then

$$\frac{E_{\rm in}}{E_0}=\frac{\varepsilon_1}{\varepsilon_1-L(\varepsilon_1-1)} .$$

For $\varepsilon_1>1$ this ratio rises with $L$, from 1 for the needle limit to $\varepsilon_1$ for the disc limit. A spherical void carries

$$E_{\rm in}=\frac{3\varepsilon_1}{2\varepsilon_1+1}E_0 .$$

### Conducting particles

A conductor with no net charge, in electrostatic equilibrium, is the limit $\varepsilon_2\to\infty$ at fixed $L>0$. The internal field goes to zero, but its product with $\varepsilon_2/\varepsilon_1$ stays finite:

$$E_{\rm pole}=\frac{\varepsilon_2E_0}{\varepsilon_1+L(\varepsilon_2-\varepsilon_1)}\;\longrightarrow\;\frac{E_0}{L}.$$

This is $3E_0$ for a sphere, and more for a particle elongated along the field. The host permittivity has dropped out.

### Where on the surface the host field peaks

At a surface point with outward normal $\mathbf n$, the tangential field is continuous and the normal field changes by the factor $\varepsilon_2/\varepsilon_1$. Hence on the host side

$$|\mathbf E_{\rm out}|^2=E_{\rm in}^2\left[1+\left(\frac{\varepsilon_2^2}{\varepsilon_1^2}-1\right)n_x^2\right].$$

For $\varepsilon_2>\varepsilon_1$ the largest value on the surface is at the poles, where $n_x^2=1$. For a void in a host with $\varepsilon_1>1$ it is at the equator, where the host field equals $E_{\rm in}$. The host at the poles of such a void is relieved to $E_{\rm in}/\varepsilon_1$, which is below $E_0$ whenever $L<1$.

### Worked example: defects in a model interlayer film

A model interlayer dielectric has an assumed relative permittivity of 4. A voltage of 20 V lies across a film 200 nm thick, so

$$E_0=V/d,$$

which is 0.100 V/nm. The film stands in for the unbounded host of the derivation. The table gives the void field and, for an uncharged conducting particle of the same shape, the pole field.

| Shape | $q=a/b$ | $L$ | Void $E_{\rm in}/E_0$ | Void $E_{\rm in}$ (V/nm) | Conductor $E_{\rm pole}$ (V/nm) |
|---|---|---|---|---|---|
| Needle along field | 5 | 0.0558 | 1.04 | 0.104 | 1.79 |
| Sphere | 1 | 0.333 | 1.33 | 0.133 | 0.300 |
| Flattened | 0.2 | 0.750 | 2.29 | 0.229 | 0.133 |
| Thin disc | 0.02 | 0.969 | 3.66 | 0.366 | 0.103 |

The order of severity reverses between the last two columns. Flattening across the field raises the void field, while elongation along the field raises the field at the tip of a conductor. The thin disc has reached more than nine-tenths of the limiting void ratio $\varepsilon_1$.

### Worked example: a limit on void shape

Suppose a design rule limits the field in the void to $E_{\rm lim}$, here 0.2 V/nm. Solving the void formula for $L$ gives

$$L_{\rm max}=\frac{\varepsilon_1}{\varepsilon_1-1}\left(1-\frac{E_0}{E_{\rm lim}}\right).$$

For the model film this is 0.667. The spheroid formula for $q<1$ then gives a limiting aspect ratio of 0.293. Since $L$ falls as $q$ rises, a spheroidal void flatter than this breaks the rule, and a rounder one meets it. The void's absolute size does not enter, because $L$ depends on ratios of the semi-axes.

### Oblique fields

If the applied field is not along a principal axis, resolve it into its three components. The problem is linear, so each component obeys the boxed formula with its own factor:

$$E_{{\rm in},i}=\frac{\varepsilon_1E_{0,i}}{\varepsilon_1+L_i(\varepsilon_2-\varepsilon_1)},\qquad L_x+L_y+L_z=1 .$$

The internal field remains uniform. It is parallel to the applied field when the factors of the components present are equal, as they are for a sphere.